# Momentum Tail of a Silicon Donor Envelope beyond the Valley-to-X Distance: verification in Python

```python
# Result under test: for a donor envelope F(r) = exp(-r/a)/sqrt(pi a^3), the
# probability of a wavevector farther than q from the valley minimum is
#   P = (2/pi) [phi - sin(4 phi)/4 - sin(2 phi)^3/3],  phi = arctan(1/(q a)).
# For silicon q = 0.15 * 2 pi/a0 is the distance from the minimum to X.
# a: envelope decay length (nm); a0: cubic lattice constant (nm);
# x = q a; "face" means the plane through X normal to the valley axis.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize
from scipy.stats import maxwell

pi = np.pi


def gauss_grid(low, high, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    half = 0.5 * (high - low)
    return low + half * (nodes + 1), half * weights


def sphere_tail(x):
    phi = np.arctan(1 / x)
    return 2 / pi * (phi - np.sin(4 * phi) / 4 - np.sin(2 * phi)**3 / 3)


def kinetic_tail(x):
    phi = np.arctan(1 / x)
    return 2 / pi * (phi - np.sin(4 * phi) / 4 + np.sin(2 * phi)**3 / 3)


def face_tail(x):
    phi = np.arctan(1 / x)
    return (phi - 2 * np.sin(2 * phi) / 3 + np.sin(4 * phi) / 12) / pi


# Rough typical silicon parameters and the chosen envelope
a0, a, valley = 0.543, 2.0, 0.85
permittivity, mass_l, mass_t = 11.7, 0.92, 0.19
binding_target = 45.0  # meV, rough phosphorus-like value
zone = 2 * pi / a0
q = (1 - valley) * zone
x = q * a
P, K, face = sphere_tail(x), kinetic_tail(x), face_tail(x)

# Direct Fourier transform of the real-space envelope
r, wr = gauss_grid(0, 30 * a, 700)
k, wk = gauss_grid(0, q, 200)
F = np.exp(-r / a) / np.sqrt(pi * a**3)
amplitude = 4 * pi * np.sinc(np.outer(k, r) / pi) @ (wr * r**2 * F)
density_direct = amplitude**2 / (2 * pi)**3


def density(kappa):
    return 8 * a**3 / (pi**2 * (1 + (kappa * a)**2)**4)


assert np.allclose(density_direct, density(k), rtol=1e-7, atol=0)
P_direct = 1 - np.sum(wk * 4 * pi * k**2 * density_direct)
K_direct = 1 - a**2 * np.sum(wk * 4 * pi * k**4 * density_direct)
assert abs(P_direct / P - 1) < 1e-6
assert abs(K_direct / K - 1) < 1e-6
assert 0.0025 < P < 0.0035

# Face tail from the fraction of each momentum shell lying beyond the plane
face_direct = quad(lambda t: 4 * pi * (t / a)**2 * density(t / a) / a
                   * 0.5 * (1 - x / t), x, np.inf, epsabs=1e-14)[0]
assert abs(face_direct / face - 1) < 1e-6
assert abs(sphere_tail(50.0) / face_tail(50.0) / 12 - 1) < 0.01

# Large-x expansion
lead = 32 / (5 * pi * x**5)
two_terms = lead * (1 - 20 / (7 * x**2))
series20 = 32 / (5 * pi * 20.0**5) * (1 - 20 / (7 * 20.0**2))
assert abs(series20 / sphere_tail(20.0) - 1) < 1e-4


# Cusp law for the Fourier amplitude, on functions other than the envelope
def transform(function, wave):
    value = quad(lambda s: s * function(s), 0, 50, weight='sin', wvar=wave,
                 epsabs=1e-12, limit=500)[0]
    return 4 * pi * value / wave


wave = 40.0
cusp = transform(lambda s: (1 + 0.5 * s) * np.exp(-s), wave)
no_cusp = transform(lambda s: (1 + s) * np.exp(-s), wave)
assert abs(cusp / (-8 * pi * (-0.5) / wave**4) - 1) < 0.01
assert abs(no_cusp / cusp) < 0.02
gaussian_tail = maxwell.sf(2 * x)  # same rms radius, sigma_k = 1/(2a)
assert gaussian_tail < 1e-6 * P

# Envelope factor of the overlap with the shifted opposite valley
overlap = 1 / (1 + x**2)**2
overlap_direct = np.sum(wr * 4 * pi * r**2 * F**2 * np.sinc(2 * q * r / pi))
assert abs(overlap_direct / overlap - 1) < 1e-6

# Energies: hbar^2/(2 m0) in meV nm^2 and Coulomb constant in meV nm
h2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e21
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e12 / permittivity
mass_iso = 2 * h2m / (coulomb * a)
binding = h2m / (mass_iso * a**2)


# Anisotropic variational envelope: radii at (transverse), al (longitudinal)
def inverse_radius(at, al):
    u, w = gauss_grid(0, 1, 80)
    return np.sum(w / np.sqrt(at**2 * (1 - u**2) + al**2 * u**2))


def energy(radii, mt=mass_t, ml=mass_l):
    at, al = np.exp(radii)
    kinetic = h2m * (2 / (3 * mt * at**2) + 1 / (3 * ml * al**2))
    return kinetic - coulomb * inverse_radius(at, al)


options = {'xatol': 1e-7, 'fatol': 1e-9, 'maxiter': 2000}
iso_fit = minimize(energy, np.log([2.5, 1.5]), args=(mass_iso, mass_iso),
                   method='Nelder-Mead', options=options)
assert abs(iso_fit.fun + binding) < 1e-5
assert np.allclose(np.exp(iso_fit.x), a, rtol=1e-4)
fit = minimize(energy, np.log([2.5, 1.5]), method='Nelder-Mead',
               options=options)
at, al = np.exp(fit.x)
u, wu = gauss_grid(0, 1, 100)
g = np.sqrt((1 - u**2) / at**2 + u**2 / al**2)
P_aniso = np.sum(wu * sphere_tail(q / g))
face_aniso = face_tail(q * al)

# Check expectation values on a real-space grid and the tail in k space
R, U = np.meshgrid(r, u, indexing='ij')
W = np.outer(wr, wu) * 4 * pi * R**2
G = np.sqrt((1 - U**2) / at**2 + U**2 / al**2)
rho = np.exp(-2 * R * G) / (pi * at**2 * al)
assert abs(np.sum(W * rho) - 1) < 1e-7
assert abs(np.sum(W * rho / R) / inverse_radius(at, al) - 1) < 1e-6
kz2 = np.sum(W * rho * U**2 / (al**4 * G**2))
kt2 = np.sum(W * rho * (1 - U**2) / (at**4 * G**2))
assert abs(kz2 * 3 * al**2 - 1) < 1e-6
assert abs(kt2 * 3 * at**2 / 2 - 1) < 1e-6
KK, UU = np.meshgrid(k, u, indexing='ij')
scaled = KK**2 * (at**2 * (1 - UU**2) + al**2 * UU**2)
rho_k = 8 * at**2 * al / (pi**2 * (1 + scaled)**4)
inside = np.sum(np.outer(wk, wu) * 4 * pi * KK**2 * rho_k)
assert abs((1 - inside) / P_aniso - 1) < 1e-5


# Central-cell model in scaled units (length a, energy 2*binding):
# H = -Laplacian/2 - 1/r - depth*exp(-r^2/range^2), in s-type Gaussians
def core_state(depth, well_range, ratio=2.0):
    count = int(np.ceil(np.log(1e5 / 0.03) / np.log(ratio))) + 1
    e = 0.03 * ratio**np.arange(count)
    p = e[:, None] + e[None, :]
    norm = (2 * e / pi)**0.75
    nn = np.outer(norm, norm)
    S = nn * (pi / p)**1.5
    H = 3 * np.outer(e, e) / p * S - nn * 2 * pi / p
    H -= depth * nn * (pi / (p + 1 / well_range**2))**1.5
    values, vectors = eigh(H, S)
    t, wt = gauss_grid(0, x, 200)
    waves = np.exp(-t[:, None]**2 / (4 * e)) * (pi / e)**1.5 * norm
    psi = waves @ vectors[:, 0]
    tail = 1 - np.sum(wt * 4 * pi * t**2 * psi**2) / (2 * pi)**3
    return values[0], tail


E_pure, tail_pure = core_state(0.0, 0.1)
assert abs(E_pure + 0.5) < 1e-4
assert abs(tail_pure / P - 1) < 0.01
E_target = -0.5 * binding_target / binding
core_results = []
for range_nm in (0.2, 0.3):
    s = range_nm / a
    tails = []
    for ratio in (2.0, 2.5):
        depth = brentq(lambda d: core_state(d, s, ratio)[0] - E_target,
                       0, 300)
        tails.append(core_state(depth, s, ratio)[1])
        if ratio == 2.0:
            depth_eV = depth * 2 * binding / 1000
    assert abs(tails[1] / tails[0] - 1) < 0.02
    assert tails[0] > P
    core_results.append((range_nm, depth_eV, tails[0], tails[1] - tails[0]))

hex_distance = (1.5 - valley) / np.sqrt(3) * zone
hex_weight = 4 * face_tail(hex_distance * a)
kT = const.k * 300 / const.e * 1000

print(f"lattice constant a0 = {a0:.3f} nm")
print(f"envelope decay length a = {a:.1f} nm")
print(f"valley position / Gamma-X distance = {valley:.2f}")
print(f"Gamma-X distance = {zone:.3f} 1/nm")
print(f"valley-to-X distance q = {q:.4f} 1/nm")
print(f"x = q a = {x:.4f}")
print(f"phi = {np.arctan(1 / x):.5f} rad")
print(f"probability outside sphere P = {100 * P:.4f} %")
print(f"same, direct Fourier transform = {100 * P_direct:.4f} %")
print(f"leading large-x estimate = {100 * lead:.4f} %")
print(f"two-term large-x estimate = {100 * two_terms:.4f} %")
print(f"probability beyond near X face = {100 * face:.4f} %")
print(f"sphere/face probability ratio = {P / face:.2f}")
print(f"distance to hexagonal face = {hex_distance:.3f} 1/nm")
print(f"weight beyond four hexagonal faces = {100 * hex_weight:.5f} %")
print(f"kinetic-energy fraction beyond q = {100 * K:.3f} %")
print(f"Gaussian tail, same rms radius = {100 * gaussian_tail:.2e} %")
print(f"intervalley envelope factor = {100 * overlap:.3f} %")
for radius in (1.5, 2.5):
    print(f"P for a = {radius:.1f} nm: {100 * sphere_tail(q * radius):.4f} %")
for position in (0.83, 0.87):
    changed = sphere_tail((1 - position) * zone * a)
    print(f"P for valley at {position:.2f}: {100 * changed:.4f} %")
print(f"relative permittivity = {permittivity:.1f}")
print(f"isotropic mass giving a = {mass_iso:.4f} m0")
print(f"isotropic binding energy = {binding:.2f} meV")
print(f"longitudinal, transverse mass = {mass_l:.2f}, {mass_t:.2f} m0")
print(f"anisotropic radii at, al = {at:.3f}, {al:.3f} nm")
print(f"anisotropic binding energy = {-fit.fun:.2f} meV")
print(f"anisotropic sphere tail = {100 * P_aniso:.4f} %")
print(f"anisotropic X-face tail = {100 * face_aniso:.4f} %")
print(f"parabolic longitudinal energy at X = {h2m*q**2/mass_l:.1f} meV")
print(f"thermal energy at 300 K = {kT:.2f} meV")
print(f"central-cell target binding = {binding_target:.1f} meV")
for range_nm, depth_eV, tail, shift in core_results:
    print(f"core range {range_nm:.1f} nm: well depth = {depth_eV:.3f} eV")
    print(f"  sphere tail with core = {100 * tail:.3f} %")
    print(f"  tail shift on basis change = {100 * shift:.1e} %")
print("checks complete")
```

It prints:

```
lattice constant a0 = 0.543 nm
envelope decay length a = 2.0 nm
valley position / Gamma-X distance = 0.85
Gamma-X distance = 11.571 1/nm
valley-to-X distance q = 1.7357 1/nm
x = q a = 3.4714
phi = 0.28048 rad
probability outside sphere P = 0.3219 %
same, direct Fourier transform = 0.3219 %
leading large-x estimate = 0.4041 %
two-term large-x estimate = 0.3083 %
probability beyond near X face = 0.0284 %
sphere/face probability ratio = 11.34
distance to hexagonal face = 4.342 1/nm
weight beyond four hexagonal faces = 0.00134 %
kinetic-energy fraction beyond q = 6.712 %
Gaussian tail, same rms radius = 1.93e-08 %
intervalley envelope factor = 0.587 %
P for a = 1.5 nm: 1.1504 %
P for a = 2.5 nm: 0.1142 %
P for valley at 0.83: 0.1808 %
P for valley at 0.87: 0.6130 %
relative permittivity = 11.7
isotropic mass giving a = 0.3096 m0
isotropic binding energy = 30.77 meV
longitudinal, transverse mass = 0.92, 0.19 m0
anisotropic radii at, al = 2.436, 1.397 nm
anisotropic binding energy = 29.61 meV
anisotropic sphere tail = 0.4992 %
anisotropic X-face tail = 0.1447 %
parabolic longitudinal energy at X = 124.8 meV
thermal energy at 300 K = 25.85 meV
central-cell target binding = 45.0 meV
core range 0.2 nm: well depth = 3.870 eV
  sphere tail with core = 3.508 %
  tail shift on basis change = 1.0e-03 %
core range 0.3 nm: well depth = 1.521 eV
  sphere tail with core = 3.229 %
  tail shift on basis change = 2.4e-03 %
checks complete
```
